# Energy of an Ion after Isotropic Scattering by an Equal-Mass Neutral

## 1. What scaling and symmetry fix

An ion of mass \(m\) and speed \(v\) strikes a neutral atom of the same mass at rest. Its kinetic energy is \(E=\tfrac12 mv^2\). The collision is elastic: no energy goes into internal excitation. Let \(E'\) be the ion's energy just after the collision and \(\theta\) the angle between its old and new directions in the laboratory.

Suppose that the conservation laws determine \(E'\) once \(\theta\) is given. They contain \(m\), \(v\) and \(\theta\), but not the force between the particles. The one energy that can be built from \(m\) and \(v\) is a number times \(mv^2\), so

\[
E' = E\,g(\theta),
\]

where \(g\) is a pure function of angle.

Now let the scattering be isotropic in the centre-of-mass (CM) frame, so that every outgoing direction there is equally likely per unit solid angle. This law brings in no energy scale, and the probability density of \(E'\) must have the form

\[
f(E')=\frac1E\,h\!\left(\frac{E'}{E}\right).
\]

There is also a symmetry. In the CM frame the particles leave back to back with equal speeds. Reversing the outgoing direction exchanges their final velocities, and so changes \(E'\) into \(E-E'\). Isotropy gives both directions the same probability, hence \(h(x)=h(1-x)\) and the mean of \(E'\) is \(E/2\). It remains to find \(g\) and \(h\).

## 2. The cosine-squared law

Let \(\mathbf v\) be the incident velocity, and \(\mathbf v_1,\mathbf v_2\) the final velocities of ion and neutral. After division by the common mass \(m\), and by \(m/2\) for the energy, the conservation laws are

\[
\mathbf v=\mathbf v_1+\mathbf v_2,\qquad v^2=v_1^2+v_2^2 .
\]

Square the first:

\[
v^2=v_1^2+v_2^2+2\,\mathbf v_1\cdot\mathbf v_2 .
\]

Subtracting the energy equation leaves \(\mathbf v_1\cdot\mathbf v_2=0\). If both particles move afterwards, they move at right angles.

Next take the dot product of the momentum equation with \(\mathbf v_1\):

\[
\mathbf v\cdot\mathbf v_1=v_1^2+\mathbf v_1\cdot\mathbf v_2=v_1^2 .
\]

The left side is \(v v_1\cos\theta\). For \(v_1\neq0\) we may divide by \(v_1\), which gives \(v_1=v\cos\theta\). Therefore

\[
\boxed{E'=E\cos^2\theta},\qquad E_{\rm neutral}=E-E'=E\sin^2\theta .
\]

Since \(v_1\) is positive, \(\cos\theta\) is positive and the ion never leaves backwards in the laboratory. In the excluded case \(v_1=0\) the ion stops and the neutral takes all the energy. A head-on collision does this if the repulsion is strong enough to reverse the relative motion, and a strong attraction can do it in an off-centre collision. This case has no exit direction, but it is the limit \(\theta\to90^\circ\) of the formula.

Isotropy has not been used, so the law holds for any elastic force between the particles. As a test, trajectories were integrated in the laboratory frame for the repulsive potential \(U=4E\,e^{-r^2/a^2}\), with impact parameters \(0.2a\), \(0.6a\), \(1.0a\) and \(1.4a\). The ion left at 80.0, 60.6, 43.0 and 27.4 degrees. In each case its energy agreed with \(E\cos^2\theta\) to within \(3\times10^{-11}E\).

## 3. The same collision in the CM frame

Isotropy is a statement about the CM angle \(\chi\), through which the relative velocity turns. We therefore need \(E'\) in terms of \(\chi\).

The centre of mass moves at \(\mathbf v/2\) throughout. The relative velocity is \(\mathbf v\) before the collision. The kinetic energy in the CM frame is \(\tfrac12(m/2)v^2=E/2\), because the reduced mass is \(m/2\). An elastic collision conserves this energy, so the relative speed is still \(v\) afterwards and the relative velocity is \(v\mathbf n\), where \(\mathbf n\) is a unit vector. The ion carries half of it in the CM frame:

\[
\mathbf v_1=\tfrac12\left(\mathbf v+v\mathbf n\right),\qquad \mathbf n\cdot\mathbf v=v\cos\chi .
\]

Squaring gives

\[
v_1^2=\tfrac14\left(v^2+v^2+2v^2\cos\chi\right)=\tfrac12v^2(1+\cos\chi),
\]

\[
E'=\frac E2(1+\cos\chi)=E\cos^2\frac{\chi}{2}. \tag{1}
\]

Both \(\theta\) and \(\chi/2\) lie between 0 and \(90^\circ\), where the cosine is positive and decreasing. Comparison with Section 2 therefore gives \(\theta=\chi/2\). Geometrically, \(\mathbf v_1\) is half the sum of two vectors of equal length, and such a sum bisects the angle between them.

## 4. The uniform distribution

The directions between \(\chi\) and \(\chi+d\chi\) fill a solid angle \(2\pi\sin\chi\,d\chi\) out of \(4\pi\). For isotropic scattering,

\[
dP=\frac{2\pi\sin\chi\,d\chi}{4\pi}=\tfrac12\sin\chi\,d\chi .
\]

Put \(c=\cos\chi\), so that \(|dc|=\sin\chi\,d\chi\). Then \(dP=\tfrac12|dc|\), and \(c\) is uniformly distributed from \(-1\) to \(1\). Equation (1) makes \(E'\) a linear function of \(c\), with \(|dE'|=\tfrac12E\,|dc|\). Hence

\[
f(E')=\frac{dP}{|dE'|}=\frac{1/2}{E/2},
\qquad
\boxed{f(E')=\frac1E,\quad 0\le E'\le E}.
\]

The function \(h\) of Section 1 equals 1. Two facts combine here: equal solid angles correspond to equal steps in \(\cos\chi\), and the energy is linear in \(\cos\chi\).

The mean and variance are

\[
\langle E'\rangle=\int_0^E\frac{E'}{E}\,dE'=\frac E2,
\]

\[
\langle E'^2\rangle-\langle E'\rangle^2=\frac{E^2}{3}-\frac{E^2}{4}=\frac{E^2}{12}.
\]

The standard deviation is \(E/\sqrt{12}\), more than half the mean. Replacing the collision by a fixed loss of \(E/2\) would keep the mean but lose this spread.

**Laboratory angles.** With \(\chi=2\theta\) and \(d\chi=2\,d\theta\),

\[
dP=\tfrac12\sin2\theta\,(2\,d\theta)=\sin2\theta\,d\theta,
\qquad
P(\theta<t)=\int_0^t\sin2\theta\,d\theta=\sin^2t .
\]

Dividing \(dP=2\sin\theta\cos\theta\,d\theta\) by the solid angle \(2\pi\sin\theta\,d\theta\) gives \(\cos\theta/\pi\) per steradian. Scattering that is isotropic in the CM frame is thus directed forwards in the laboratory.

**Where equal masses enter.** For ion mass \(m\) and neutral mass \(M\), the ion's share of the relative velocity is \(M/(m+M)\), and the same steps give

\[
\mathbf v_1=\frac{m\mathbf v+Mv\mathbf n}{m+M},\qquad
\frac{E'}{E}=\frac{m^2+M^2+2mM\cos\chi}{(m+M)^2}.
\]

This is still linear in \(\cos\chi\), so isotropic scattering still gives a flat distribution. Its lower edge is \(E(m-M)^2/(m+M)^2\), which vanishes for equal masses.

## 5. A concrete isotropic scatterer

Smooth hard spheres that touch at centre distance \(d\) give the result without the CM frame. Let \(b\) be the impact parameter, the sideways offset of the ion's path from the neutral's centre. At contact the line of centres makes an angle \(\beta\) with \(\mathbf v\), where \(\sin\beta=b/d\). The impulse acts along this line. Equal masses exchange their velocity components along it, so the neutral takes \(v\cos\beta\) and the ion keeps the transverse part \(v\sin\beta\):

\[
E'=E\sin^2\beta=E\,\frac{b^2}{d^2}.
\]

In a uniform stream, the probability of an impact parameter below \(b\) is the ratio of areas \(\pi b^2/\pi d^2\). Thus \(b^2/d^2\) is uniform from 0 to 1, and so is \(E'/E\). A central hit stops the ion and a grazing hit leaves its energy almost unchanged. By equation (1), \(\cos\chi=2b^2/d^2-1\) is uniform too, which shows that hard spheres scatter isotropically in the CM frame.

## 6. When the scattering is not isotropic

Let \(c=\cos\chi\) have a general density \(p(c)\). Equation (1) gives \(c=2E'/E-1\) and \(|dc/dE'|=2/E\), so

\[
f(E')=\frac2E\,p\!\left(\frac{2E'}{E}-1\right).
\]

The energy distribution is a rescaled copy of the CM angular distribution. It is flat if \(p\) is constant, and otherwise it is not.

As an illustration of forward scattering, take

\[
p(c)=\frac{k+1}{2}\left(\frac{1+c}{2}\right)^k .
\]

With \(x=E'/E=(1+c)/2\) and \(dc=2\,dx\), the density of \(x\) is \((k+1)x^k\), which integrates to 1. The mean energy is

\[
\langle E'\rangle=E\int_0^1(k+1)x^{k+1}dx=E\,\frac{k+1}{k+2}.
\]

The isotropic case \(k=0\) returns \(E/2\).

**Exchange of charge.** An electron may pass from the neutral to the ion during the encounter. The outgoing ion is then the recoiling particle, with energy \(E\sin^2\theta\). Its own exit angle is \(\varphi=90^\circ-\theta\), so its energy is \(E\cos^2\varphi\). The cosine-squared law therefore holds for the outgoing ion in its own exit angle. If the scattering is isotropic and the probability of exchange does not depend on \(\chi\), the energy in exchange events is \(E\) minus a uniform variable on \([0,E]\), and is again uniform. For isotropic scattering with an exchange probability \(q(x)\), where \(x=\cos^2(\chi/2)\), the density of the outgoing ion's energy fraction is \(1-q(x)+q(1-x)\). The distribution of ion energies then stays flat only if the exchange probability is the same at \(\chi\) and at \(180^\circ-\chi\). For hard spheres with exchange probability \(b^2/d^2\), for example, the mean ion energy is \(E/3\).

## 7. Worked example: a 10 eV argon ion

Consider an argon ion that has fallen through about 10 V in the sheath at a floating wall of a processing plasma. Take a mass of 40 u. Its speed is \(\sqrt{2E/m}=6946\) m/s, and the kinetic energy in the CM frame is 5.00 eV.

At \(\theta=30^\circ\),

\[
E'=10\cos^2 30^\circ=10\times0.75=7.50\ \text{eV},
\]

and the neutral takes 2.50 eV. At \(45^\circ\) each particle has 5.00 eV. At \(75^\circ\) the ion keeps 0.67 eV.

For isotropic scattering the density is 0.100 per eV from 0 to 10 eV. The mean is 5.00 eV (\(8.011\times10^{-19}\) J) and the standard deviation is \(10/\sqrt{12}=2.887\) eV. The probability of leaving within \(30^\circ\) is \(\sin^230^\circ=0.25\). This is also the probability of keeping more than 7.50 eV, since the two conditions describe the same collisions.

A test with 200,000 randomly drawn isotropic CM directions gave a mean of 5.014 eV. The expected statistical error of that mean is \(2.887/\sqrt{200000}\approx0.006\) eV, so the deviation is about two standard errors. The fraction within \(30^\circ\) was 0.2513.

## 8. How far the real case departs from the model

**Charge exchange and forward scattering.** Rough conditions for such a plasma are 10 mTorr, a gas temperature of 400 K and a sheath 0.3 mm wide. Rough cross sections at this energy are \(1.5\times10^{-19}\) m² for an isotropic part and \(4\times10^{-19}\) m² for resonant charge exchange. In the latter an electron jumps across with little deflection of either nucleus. The new ion is the former neutral, nearly at rest, which counts as scattering at \(\chi=180^\circ\). The isotropic fraction is \(1.5/5.5\approx0.27\), and the mean ion energy after a collision falls from 5.00 eV to \(0.27\times5.00\approx1.4\) eV. This is the assumption that fails most severely in argon: within this two-component model the flat distribution describes about a quarter of the events, and the rest pile up near zero energy. The count leaves out the more numerous small-angle deflections caused by the long-range polarization attraction, which cost the ion almost no energy. The elastic part is itself an idealization, since real ion–atom scattering also favours small angles. The illustrative law of Section 6 would raise the mean for that part to 6.67 eV for \(k=1\) and 8.33 eV for \(k=4\). These values of \(k\) are not fitted to argon.

**Rarity of collisions.** The gas density \(p/(k_{\rm B}T)\) is about \(2.4\times10^{20}\) m⁻³. The mean free path \(1/(n\sigma)\), with \(n\) this density and \(\sigma\) the cross section, is about 28 mm for isotropic events and about 7.5 mm for both kinds together. Both are much longer than the sheath, so in this model most ions cross it without a collision. The flat distribution is the outcome of one collision at a known energy, not the energy spectrum of ions arriving at the wall.

**Thermal motion of the neutral.** Let the neutral have a small velocity \(\mathbf w\), with components \(w_\parallel\) along \(\mathbf v\) and \(w_\perp\) across it. The CM speed is \(V=|\mathbf v+\mathbf w|/2\) and the relative speed is \(u=|\mathbf v-\mathbf w|\). The final ion energy is uniform between \(\tfrac12m(V-u/2)^2\) and \(\tfrac12m(V+u/2)^2\). Here

\[
V^2+\frac{u^2}{4}=\frac{v^2+w^2}{2},
\]

\[
Vu=\tfrac12\sqrt{(v^2+w^2)^2-4v^2w_\parallel^2}\approx\tfrac12\left(v^2+w_\perp^2-w_\parallel^2\right)
\]

to second order in \(w\). Adding and subtracting, the edges are \(E+\tfrac12mw_\perp^2\) and \(\tfrac12mw_\parallel^2\). Each velocity component has mean energy \(k_{\rm B}T/2\), and \(w_\perp\) has two components. Averaged over a Maxwell distribution, without weighting by collision rate, the edges therefore move up by \(k_{\rm B}T=0.0345\) eV and \(k_{\rm B}T/2=0.0172\) eV.

The cosine-squared law is disturbed more strongly. Let the ion leave with speed \(v_1\) along the unit vector \(\mathbf e\). Momentum and energy conservation now give \(\mathbf v_1\cdot\mathbf v_2=\mathbf v\cdot\mathbf w\), or

\[
v_1^2-v_1\,\mathbf e\cdot(\mathbf v+\mathbf w)+\mathbf v\cdot\mathbf w=0 .
\]

The product of the two roots is \(vw_\parallel\). As long as \(v\cos^2\theta\) is large compared with \(4|w_\parallel|\), there is a fast root near \(v\cos\theta\) and, when \(w_\parallel>0\), also a slow positive root near \(w_\parallel/\cos\theta\). For the fast root, set \(v_1=v\cos\theta+\delta\) and keep first-order terms:

\[
v\cos\theta\;\delta=\left(v\cos\theta\,\mathbf e-\mathbf v\right)\cdot\mathbf w .
\]

The vector in brackets has squared length \(v^2(\cos^2\theta-2\cos^2\theta+1)=v^2\sin^2\theta\). One component of \(\mathbf w\) has root-mean-square value \(\sqrt{k_{\rm B}T/m}\). The energy change is \(mv\cos\theta\,\delta\), so on the fast root the root-mean-square change at fixed angle is

\[
mv\sin\theta\sqrt{\frac{k_{\rm B}T}{m}}=\sin\theta\sqrt{2Ek_{\rm B}T}.
\]

At \(30^\circ\) this is 0.415 eV, around a central value of 7.50 eV. Taking the fast root of the quadratic for sampled thermal velocities gave 0.417 eV. For isotropic scattering, about 0.2% of the ions that leave at \(30^\circ\) lie on the slow root and have thermal energies. Counting them raises the root-mean-square deviation from 7.50 eV to about 0.53 eV. The expansion fails well before \(90^\circ\). The discriminant of the quadratic is roughly \(v^2\cos^2\theta-4vw_\parallel\), so the two roots merge when \(\cos^2\theta\approx4w_\parallel/v\). With \(w_\parallel=\sqrt{k_{\rm B}T/m}\approx0.04v\) this happens near \(66^\circ\). At \(60^\circ\) about 5% of the thermal velocities already give no real root, although \(v\cos\theta\) is still 12 times \(\sqrt{k_{\rm B}T/m}\). At \(75^\circ\) a third give none, and the spread is about 0.6 eV where the formula gives 0.80 eV.

**Internal excitation.** If an energy \(Q\) is absorbed, the CM kinetic energy falls from \(E/2\) to \(E/2-Q\), and the outgoing relative speed is \(sv\) with \(s=\sqrt{1-2Q/E}\). Then

\[
E'=\frac E4\left(1+s^2+2s\cos\chi\right),
\]

which is still flat for isotropic scattering, between \(E(1-s)^2/4\) and \(E(1+s)^2/4\). Raising the argon ion to its upper fine-structure level costs roughly 0.18 eV and moves the upper edge to 9.82 eV. The cosine-squared law is replaced by \(v_1=\tfrac12 v\left(\cos\theta\pm\sqrt{s^2-\sin^2\theta}\right)\), so \(\theta\) cannot exceed \(\arcsin s\approx79^\circ\), and at \(75^\circ\) the ion has about 0.47 eV or 0.02 eV instead of 0.67 eV. Exciting the atom costs more than 11 eV. A real \(s\) requires \(E\ge2Q\), here more than 22 eV, so a 10 eV ion cannot do it to an atom at rest.

**Smaller effects.** Over an encounter length of 1 nm, the average sheath field supplies about \(3\times10^{-5}\) eV. The ion is lighter than the atom by one electron mass, a fraction \(1.4\times10^{-5}\). Both are negligible beside the effects above. The numerical output below lists most of the values used in this example.

## Numbers as computed

```
INPUTS (round, rough for argon)
ion energy E = 10.0 eV; mass = 40 u
gas: 10 mTorr, 400 K; kT = 0.0345 eV
sheath width = 0.3 mm
isotropic cross section = 1.5e-19 m^2
backward cross section = 4.0e-19 m^2
SINGLE COLLISION
incident ion speed = 6946 m/s
CM kinetic energy = 5.00 eV
theta  0 deg, chi   0 deg: ion 10.00 eV, neutral 0.00 eV
theta 15 deg, chi  30 deg: ion 9.33 eV, neutral 0.67 eV
theta 30 deg, chi  60 deg: ion 7.50 eV, neutral 2.50 eV
theta 45 deg, chi  90 deg: ion 5.00 eV, neutral 5.00 eV
theta 60 deg, chi 120 deg: ion 2.50 eV, neutral 7.50 eV
theta 75 deg, chi 150 deg: ion 0.67 eV, neutral 9.33 eV
theta 90 deg, chi 180 deg: ion 0.00 eV, neutral 10.00 eV
uniform density 1/E = 0.100 per eV
mean ion energy = 5.00 eV = 8.011e-19 J
standard deviation = 2.887 eV
probability theta < 30 deg: law 0.2500, sampled 0.2513
CHECKS
sampled collisions = 200000
sampled mean = 5.014 eV, std = 2.887 eV
largest gap from uniform cumulative law = 0.00314
largest trajectory error (scaled) = 2.8e-11
trajectory lab angles = 80.0, 60.6, 43.0, 27.4 deg
NEGLECTED EFFECTS
gas density = 2.414e+20 m^-3
mean free path, isotropic events = 27.6 mm
mean free path, all events = 7.53 mm
isotropic fraction of events = 0.273
mean ion energy with charge exchange = 1.36 eV
mean ion energy, forward law k=1: 6.67 eV
mean ion energy, forward law k=4: 8.33 eV
thermal shift of upper edge = 0.0345 eV
thermal shift of lower edge = 0.0172 eV
thermal spread at 30 deg: sampled 0.417 eV, formula 0.415 eV
fine-structure loss (rough) = 0.18 eV
edges with this loss = 0.00082 and 9.819 eV
atom excitation (rough) = 11.5 eV
ion energy needed for it = 23.0 eV
sheath-field energy over 1 nm = 3.3e-05 eV
electron mass / atom mass = 1.37e-05
```
